\section*{Backscattering mean free path for isotropic scattering in one to three dimensions}

\section{One dimension}

Let carriers move along a line with speed $v$ and scatter at the rate $1/\tau$. After each event they move right or left with probability $1/2$ each, whatever their previous direction. Half of the events therefore change nothing, and reversals occur at the rate $1/(2\tau)$.

Let $f_+(x)$ and $f_-(x)$ be the steady occupations of right- and left-moving states in a channel $0<x<L$, and let $l=v\tau$. Right-movers are lost by reversal and gained from reversed left-movers:
\begin{align}
v\frac{df_+}{dx}&=-\frac{f_+-f_-}{2\tau}, &
-v\frac{df_-}{dx}&=-\frac{f_--f_+}{2\tau}.
\end{align}
The second equation can be written $v\,df_-/dx=-(f_+-f_-)/(2\tau)$. Its right side equals that of the first, so $J=f_+-f_-$ does not depend on $x$. The first equation then gives $f_+(x)=f_+(0)-Jx/(2l)$.

The left contact injects $f_+(0)=1$. The right contact absorbs all arrivals and injects nothing, $f_-(L)=0$, so $f_+(L)=J$. Hence
\begin{equation}
J=1-\frac{JL}{2l},\qquad T=\frac{f_+(L)}{f_+(0)}=J=\frac{2l}{2l+L}.
\label{eq:oned}
\end{equation}
This has the form $T=\lambda/(\lambda+L)$ with $\lambda=2l$. The factor 2 is there because half of the scattering events leave the carrier going forward.

In two and three dimensions carriers also differ in their angle to the channel. The form $\lambda/(\lambda+L)$ is then no longer exact, and $\lambda$ needs a definition that does not presuppose it.

\section{Setting and theorem}

The channel is uniform across its width and has no electric field. All carriers have one energy and the same speed $v$ in every direction. Scattering is elastic, has rate $1/\tau$, and leads to every direction with equal probability. Let $u$ be the cosine of the angle between velocity and $x$ axis, and let $\langle\cdot\rangle$ be the average over all directions in $d$ dimensions. The steady Boltzmann equation is
\begin{equation}
u\,\frac{\partial f}{\partial x}=-\frac{f-n}{l},\qquad n(x)=\langle f\rangle,\qquad l=v\tau .
\label{eq:bte}
\end{equation}
Pauli blocking does not alter it: forward and reverse rates are equal, and $f(1-f')-f'(1-f)=f-f'$. The contacts absorb all arrivals, and the left one injects isotropically:
\begin{equation}
f(0,u)=1\ (u>0),\qquad f(L,u)=0\ (u<0).
\label{eq:bc}
\end{equation}

Write $\langle\cdot\rangle_+$ for the part of the full average that comes from $u>0$. In units of $v$, the injected flux is $\langle u\rangle_+=\langle|u|\rangle/2$, and the transmitted flux is $j=\langle uf(L,u)\rangle_+$. The transmission is
\begin{equation}
T=\frac{2j}{\langle|u|\rangle}.
\label{eq:T}
\end{equation}
The backscattering mean free path is defined by the long channel, $\lambda=\lim_{L\to\infty}L\,T(L)$.

\paragraph{Theorem.} Under these assumptions the limit exists and
\begin{equation}
\lambda=2l\,\frac{\langle u^2\rangle}{\langle|u|\rangle}
=2v\tau,\quad \frac{\pi}{2}v\tau,\quad \frac43 v\tau
\qquad (d=1,2,3).
\label{eq:main}
\end{equation}
For every $L>0$,
\begin{equation}
\frac{\lambda}{L+2l}\le T\le\frac{\lambda}{L+\lambda},
\label{eq:bounds}
\end{equation}
with equality on both sides for $d=1$.

\section{Lemmas}

\paragraph{Lemma 1 (solution).} Equations (\ref{eq:bte}) and (\ref{eq:bc}) have one bounded solution. It satisfies $0\le f\le1$, and $f(L,u)$ does not decrease with $u$.

\emph{Proof.} Extend $n$ beyond the channel by $\tilde n=1$ for $x<0$ and $\tilde n=0$ for $x>L$. Following a carrier back along its flight gives
\begin{equation}
f(x,u)=\int_0^\infty e^{-s}\,\tilde n(x-lus)\,ds .
\label{eq:ray}
\end{equation}
To verify this for $u>0$, put $y=x-lus$, so that $f=\int_{-\infty}^x\tilde n(y)e^{-(x-y)/(lu)}dy/(lu)$. Differentiation gives $lu\,\partial_xf=n-f$, which is (\ref{eq:bte}). For $u<0$ the integral runs from $x$ to $\infty$ and gives the same equation. At $x=0$, $u>0$ the integrand samples $\tilde n=1$, and at $x=L$, $u<0$ it samples $\tilde n=0$, so (\ref{eq:bc}) holds. Directions with $u=0$ have zero weight.

It remains to find $n$ with $n=\langle f\rangle$. Start from $n_0=0$, insert it in (\ref{eq:ray}), average to get $n_1$, and repeat. Since (\ref{eq:ray}) is an average of $\tilde n$ with positive weights of total 1, all iterates lie between 0 and 1. Since $n_1\ge n_0$, and a larger $\tilde n$ gives a larger $f$, the iterates increase. They converge, and the limit solves the problem with $0\le f\le1$. Moreover, $\tilde n$ is at first a non-increasing function of $x$. Shifting and averaging preserve this property, so the final $\tilde n$ has it too. A larger $u$ in (\ref{eq:ray}) samples points further left, where $\tilde n$ is not smaller, so $f$ does not decrease with $u$.

For uniqueness, let $g$ be the difference of two bounded solutions. Multiply its equation by $2g$ and average:
\begin{equation}
\frac{d}{dx}\langle ug^2\rangle=-\frac2l\left(\langle g^2\rangle-\langle g\rangle^2\right)\le0 .
\end{equation}
At $x=L$, $g$ vanishes for $u<0$, so $\langle ug^2\rangle_L\ge0$. At $x=0$ it vanishes for $u>0$, so $\langle ug^2\rangle_0\le0$. Since the function does not increase, $0\ge\langle ug^2\rangle_0\ge\langle ug^2\rangle_x\ge\langle ug^2\rangle_L\ge0$, so both conditions can hold only if it is zero throughout, and its derivative is then zero too. The variance of $g$ over directions then vanishes, so $g$ is independent of $u$. Its equation reduces to $u\,\partial_xg=0$, so $g$ is constant, and the boundary values make it zero. $\square$

\paragraph{Lemma 2 (moments).} The flux $j=\langle uf\rangle$ is constant, and $K(x)=\langle u^2f\rangle$ obeys $K(0)-K(L)=jL/l$.

\emph{Proof.} Averaging (\ref{eq:bte}) gives $dj/dx=-(n-n)/l=0$, which expresses conservation of carriers. Multiplying (\ref{eq:bte}) by $u$ before averaging gives
\begin{equation}
\frac{dK}{dx}=-\frac{\langle uf\rangle-\langle u\rangle n}{l}=-\frac jl ,
\label{eq:K}
\end{equation}
because $\langle u\rangle=0$. Integration from 0 to $L$ completes the proof. Physically, $K$ is proportional to the momentum flux along $x$, and scattering removes momentum at a rate set by the current. $\square$

\paragraph{Lemma 3 (exchange of contacts).} $f(x,u)+f(L-x,-u)=1$, and hence $K(0)=\langle u^2\rangle-K(L)$.

\emph{Proof.} Let $g(x,u)=1-f(L-x,-u)$. Equation (\ref{eq:bte}) at the point $(L-x,-u)$ reads $-uf'=-(f-n)/l$, where the prime is the derivative with respect to the first argument. Therefore
\begin{equation}
u\frac{\partial g}{\partial x}=uf'=\frac{f-n}{l}=-\frac{g-\langle g\rangle}{l},
\end{equation}
since $g-\langle g\rangle=-(f-n)$. So $g$ obeys (\ref{eq:bte}). For $u>0$, $g(0,u)=1-f(L,-u)=1$; for $u<0$, $g(L,u)=1-f(0,-u)=0$. By uniqueness $g=f$. Setting $x=0$, multiplying by $u^2$ and averaging gives the second statement. $\square$

\paragraph{Lemma 4 (angular averages).} $\langle u^2\rangle=1/d$, and $\langle|u|\rangle=1,\ 2/\pi,\ 1/2$ for $d=1,2,3$.

\emph{Proof.} The squares of the $d$ direction cosines sum to 1 and have equal averages. In one dimension $|u|=1$. In two and three dimensions
\begin{align}
\langle|u|\rangle_{2}&=\frac1{2\pi}\int_0^{2\pi}|\cos\theta|\,d\theta=\frac4{2\pi}=\frac2\pi,\\
\langle|u|\rangle_{3}&=\frac1{4\pi}\int_{-1}^{1}|u|\,2\pi\,du=\frac12 .\qquad\square
\end{align}

\section{Proof of the theorem}

Lemmas 2 and 3 give $jL/l=\langle u^2\rangle-2K(L)$. At $x=L$ all carriers have $u>0$. The flux $j$ is positive, because (\ref{eq:ray}) gives $f(L,u)\ge e^{-L/(lu)}$, the carriers that crossed without scattering. The flux-weighted mean cosine of the transmitted carriers can therefore be defined:
\begin{equation}
u_*=\frac{\langle u^2f(L,u)\rangle_+}{\langle uf(L,u)\rangle_+}=\frac{K(L)}{j},\qquad 0<u_*\le1 .
\end{equation}
Replacing $K(L)$ by $ju_*$ gives $j(L/l+2u_*)=\langle u^2\rangle$. With (\ref{eq:T}),
\begin{equation}
T=\frac{2}{\langle|u|\rangle}\,\frac{l\langle u^2\rangle}{L+2lu_*}
=\frac{\lambda}{L+2lu_*},\qquad \lambda=\frac{2l\langle u^2\rangle}{\langle|u|\rangle}.
\label{eq:exact}
\end{equation}
Since $u_*$ stays between 0 and 1, $LT\to\lambda$ as $L\to\infty$. Lemma 4 gives $2l$, $2l(1/2)(\pi/2)=\pi l/2$ and $2l(1/3)(2)=4l/3$.

The lower bound in (\ref{eq:bounds}) is $u_*\le1$. For the upper bound, write $f(u)$ for $f(L,u)$. By Lemma 1, $u-u'$ and $f(u)-f(u')$ never have opposite signs. Average over two independent forward directions:
\begin{equation}
0\le\langle\langle uu'(u-u')[f(u)-f(u')]\rangle_+\rangle_+
=2\langle u^2f\rangle_+\langle u\rangle_+-2\langle u^2\rangle_+\langle uf\rangle_+ .
\end{equation}
Division by $2\langle uf\rangle_+\langle u\rangle_+$ gives
\begin{equation}
u_*\ge\frac{\langle u^2\rangle_+}{\langle u\rangle_+}=\frac{\langle u^2\rangle}{\langle|u|\rangle}=\frac{\lambda}{2l},
\label{eq:ustar}
\end{equation}
which turns (\ref{eq:exact}) into the upper bound. For $d=1$, $2l=\lambda$ and the bounds coincide. $\square$

\section{Remarks}

\paragraph{The interpolation formula.} By (\ref{eq:exact}), $T=\lambda/(\lambda+L)$ holds when $u_*=\lambda/(2l)$, the value for an isotropic forward distribution at the exit. The actual exit beam leans forward, because rays close to the channel axis come from deeper in the channel, where the density is higher. A numerical solution of (\ref{eq:bte}) at $L=20l$ gives $u_*=0.818$ in two dimensions and $0.710$ in three, against isotropic values $0.785$ and $0.667$. The formula thus overestimates $T$. Among 25 lengths from $0.05l$ to $20l$ the largest error relative to the solved $T$ was $2.3\%$ in two dimensions and $3.4\%$ in three, both at $L=0.78l$.

The slope of $1/T$ between $L=10l$ and $20l$ tests the coefficients without using (\ref{eq:main}). It gives $\lambda/l=2.000$, $1.571$ and $1.334$. Random walks at $L=3l$, built directly from the scattering rule, give $T=0.399$, $0.338$ and $0.302$ with a standard error of $0.001$. The solved equation gives $0.400$, $0.339$ and $0.302$.

\paragraph{Short channels.} Counting first scattering events gives another length. A carrier injected with cosine $u$ has a path $L/u$ and, for $L\ll lu$, scatters with probability $L/(lu)$. Weighting by the injected flux and using $\langle1\rangle_+=1/2$, the scattered fraction is
\begin{equation}
\frac{\langle u\,L/(lu)\rangle_+}{\langle u\rangle_+}=\frac{L}{l\langle|u|\rangle}.
\end{equation}
Half of these carriers turn back, and a second event is improbable as $L\to0$. To leading order
\begin{equation}
1-T\simeq\frac{L}{\lambda_s},\qquad \lambda_s=2l\langle|u|\rangle=2l,\ \frac4\pi l,\ l .
\end{equation}
Grazing carriers, for which $L\ll lu$ fails, have vanishing weight in this limit. At $L=10^{-3}l$ the solved equation gives $\lambda_s/l=2.001$, $1.277$ and $1.004$. The ratio $\lambda_s/\lambda=\langle|u|\rangle^2/\langle u^2\rangle$ is below 1 unless $|u|$ is the same for all carriers, as in one dimension. In a short channel grazing carriers are the most likely to be turned back, and a single length cannot describe both ends of the range when $d>1$.

\paragraph{Relation to diffusion.} Equation (\ref{eq:bte}) has the solution $f=a-bx+blu$, as substitution shows: both sides equal $-bu$. Its density is $n=a-bx$ and its flux is $j=bl\langle u^2\rangle=-(l/d)\,dn/dx$. The particle flux is $vj$, so the diffusion coefficient is $D=vl/d=v^2\tau/d$, and
\begin{equation}
\lambda=\frac{2D}{\langle|v_x|\rangle}.
\end{equation}
The mid-channel gradient at $L=20l$ gives $D/(v^2\tau)=1.000$, $0.500$ and $0.333$. The coefficient of $\lambda$ falls with dimension because $D$ falls as $1/d$, faster than the mean forward speed.

\paragraph{Scattering that is not isotropic.} Let the probability of a deflection depend on its angle $\delta$ alone, symmetrically about the old direction. The mean cosine after an event is then $u\langle\cos\delta\rangle$, since the transverse part averages to zero. In (\ref{eq:K}) the right side becomes
\begin{equation}
-\frac{j-\langle\cos\delta\rangle j}{l}=-\frac{j}{l_{\rm tr}},\qquad
l_{\rm tr}=\frac{l}{1-\langle\cos\delta\rangle}.
\end{equation}
For a long channel with nearly isotropic interior, $K=n/d$ as above, so $D=vl_{\rm tr}/d$ and $\lambda$ follows with $\tau$ replaced by the transport time $\tau/(1-\langle\cos\delta\rangle)$. For two-dimensional deflections spread uniformly over $\pm\pi/4$, $\langle\cos\delta\rangle=\sin(\pi/4)/(\pi/4)=0.900$, and the transport time is $10.0\,\tau$. Random walks through channels of $3l_{\rm tr}$ and $8l_{\rm tr}$ give $\lambda/l_{\rm tr}=1.565$, with a statistical error near $1\%$, against $\pi/2=1.571$.

\section{A GaAs channel at low temperature}

A degenerate electron gas conducts at its Fermi energy, which gives ``constant speed'' a meaning. Take a two-dimensional gas in GaAs with density $n_s=10^{12}\,$cm$^{-2}$, mobility $\mu=20000\,$cm$^2$/Vs, effective mass $m=0.067$ electron masses, temperature 15 K and channel length $L=200\,$nm. These are rough values for a cryogenic transistor channel with dopants close by.

In atomic units, two spins filling a disc of radius $k$ give $n_s=2\pi k^2/(2\pi)^2=k^2/(2\pi)$. Then
\begin{equation}
k=\sqrt{2\pi n_s},\quad E_F=\frac{k^2}{2m},\quad v=\frac km,\quad \tau=\mu m,\quad l=v\tau=\mu k .
\end{equation}
The numbers are $E_F=0.0357\,$eV, $v=4.33\times10^5\,$m/s and $\tau=0.762\,$ps, so $l=330\,$nm and
\begin{equation}
\lambda=\frac\pi2\times330\ \mathrm{nm}=518\ \mathrm{nm}=5.18\times10^3\ \text{\AA}.
\end{equation}
With $v$ and $\tau$ held fixed, one dimension would give 660 nm and three dimensions 440 nm.

The channel has $L/l=0.606$. The interpolation gives $T=518/(518+200)=0.722$, and the solved transport equation gives $0.706$, so the formula is $2.2\%$ high. The error grows when the formula is inverted: $\lambda=LT/(1-T)$ with $T=0.706$ returns 480 nm, $7\%$ below 518 nm.

A channel of width $W$ has $kW/\pi$ transverse modes, evenly spaced in transverse wavevector. This spacing reproduces the flux weighting of isotropic injection. Each mode conducts $1/\pi$ in atomic units ($2e^2/h$), so $G/W=(k/\pi^2)T$. For a long channel $T=\lambda/L$ and
\begin{equation}
\frac{GL}{W}=\frac{k}{\pi^2}\,\frac\pi2\,\mu k=\frac{k^2\mu}{2\pi}=n_s\mu ,
\end{equation}
the Drude conductivity, as it must be. With $T=1$ the resistance times width is $162\ \Omega\,\mu$m; with scattering it is $161.8/0.7059=229\ \Omega\,\mu$m. The resistance of real metal contacts comes on top of this.

\paragraph{Comparison with real devices.} The mobility chosen is modest: clean GaAs structures with remote dopants reach values many times larger, and their $\lambda$ grows in proportion at fixed density. Charged dopants scatter mainly through small angles, against the isotropic assumption. With the mobility held fixed, the $\pm\pi/4$ deflections used above lower $T$ from $0.706$ to $0.697\pm0.001$, about $1\%$. Temperature has little effect in this example but a large one near room temperature. At 15 K the thermal energy is $0.036E_F$, and averaging $\lambda$ over energy, weighted by the conducting modes at fixed $\tau$, changes it by $0.05\%$. At 300 K the same average adds $24\%$, but phonons then scatter strongly. If they alone allowed a rough mobility of $8000\,$cm$^2$/Vs, $\lambda$ would be $518\times1.24\times0.4\approx260\,$nm. Adding the dopant scattering rate, taken as unchanged, lowers the mobility to about $5700\,$cm$^2$/Vs and $\lambda$ to about 180 nm. These are estimates, because optical phonons of roughly $0.036\,$eV then have an occupation of $0.33$ and scatter inelastically.

The theorem also assumes that there is no electric field in the channel, which fails in a transistor under large bias. At 1 mV the speed changes by at most $1.4\%$. At tenths of a volt carriers gain several times $E_F$ and can emit optical phonons, and the theorem does not give the transmission. Some other omissions can be estimated. Nonparabolicity, for a rough gap of 1.5 eV, lowers $v$ by $4\%$ if only the in-plane energy is counted, and by about $9\%$ if the confinement energy of a 10 nm hard-wall well is included. In both cases $l=\mu k$ is unchanged at given density and mobility. In a parabolic band the second subband of a 10 nm hard-wall well lies $0.168\,$eV above the first. Nonparabolicity lowers this to about $0.15\,$eV. A hard wall overstates the spacing: with a finite AlGaAs barrier (rough offset $0.23\,$eV, barrier mass $0.092$, parabolic bands) the same well gives about $0.09\,$eV, still above $E_F$. A single heterojunction confines more weakly. At this density a Hartree estimate with a depletion charge of $0.5$ to $1\times10^{11}\,$cm$^{-2}$ puts the spacing near $0.03\,$eV, and the second subband holds several percent of the carriers. The single speed assumed here therefore requires a narrow well. The product $kl=83$ is large, as a description by classical paths requires. For the small-angle deflections above, $l$ is the transport path, and the path between single events gives a product near 8.

The full set of computed values is in the numerical output below.

\section*{Computed values}
\begin{verbatim}
Lengths in the next rows are in units of v*tau
1D: mean |u| 1.0000, mean u^2 1.0000, lam formula 2.0000, lam from long slabs 2.0001
1D: short-slab length: solved 2.0010, 2*mean|u| 2.0000; D/(v^2 tau) 1.0000
1D: exit cosine at L=20: 1.0000, isotropic exit value 1.0000
1D: T at L=3: solved 0.4000, walks 0.3991 (std. error 0.0009), lam/(lam+L) 0.4000
1D: largest error of lam/(lam+L), L=0.05 to 20: -0.00 percent at L=20.00
2D: mean |u| 0.6366, mean u^2 0.5000, lam formula 1.5708, lam from long slabs 1.5710
2D: short-slab length: solved 1.2767, 2*mean|u| 1.2732; D/(v^2 tau) 0.5000
2D: exit cosine at L=20: 0.8183, isotropic exit value 0.7854
2D: T at L=3: solved 0.3388, walks 0.3381 (std. error 0.0009), lam/(lam+L) 0.3437
2D: largest error of lam/(lam+L), L=0.05 to 20: 2.25 percent at L=0.78
3D: mean |u| 0.5000, mean u^2 0.3333, lam formula 1.3333, lam from long slabs 1.3336
3D: short-slab length: solved 1.0039, 2*mean|u| 1.0000; D/(v^2 tau) 0.3334
3D: exit cosine at L=20: 0.7104, isotropic exit value 0.6667
3D: T at L=3: solved 0.3016, walks 0.3021 (std. error 0.0008), lam/(lam+L) 0.3077
3D: largest error of lam/(lam+L), L=0.05 to 20: 3.36 percent at L=0.78
2D small-angle case: transport time / tau 10.03, lam / transport path 1.565
GaAs inputs: density 1.0e+12 cm^-2, mobility 20000 cm2/Vs, mass 0.067 m_e
GaAs inputs: temperature 15 K, channel length 200 nm
Fermi energy 0.0357 eV
Fermi speed 4.331e+05 m/s
Relaxation time 0.762 ps
v*tau 330.0 nm; channel length / (v*tau) 0.606
Backscattering path, 2D: 518.3 nm = 5183 angstrom
Same v and tau: 1D 660.0 nm, 3D 440.0 nm
Transmission: lam/(lam+L) 0.7216, transport equation 0.7059
Resistance times width: ballistic 161.8 ohm um, with scattering 229.2 ohm um
Small-angle scattering, same mobility: transmission 0.6972 (std. error 0.0010)
Thermal energy / Fermi energy at 15 K: 0.0362
Thermal change of lam, constant tau: 15 K 0.054 percent, 300 K 24.1 percent
Room temperature, rough mobility 8000 cm2/Vs: lam 257 nm
Nonparabolic band (rough gap 1.5 eV): speed change -3.9 percent
Second subband above first, 10 nm hard-wall well: 0.168 eV
Bias 1 mV: largest speed change 1.39 percent
Optical phonons (rough 0.036 eV), occupation: 15 K 8.0e-13, 300 K 0.33
Electron-electron path, order of magnitude: 6e+03 nm
Quantum interference: k_F*v*tau 83, 1/(pi*k_F*v*tau) 0.0038
Off-state tunnelling, 0.1 eV barrier over full length: log10 probability -73
\end{verbatim}
